# Two Proofs of the Dundurs Reduction for Bonded Plane Solids

## What is lost without the reduction

Suppose that the peel stress on a bonded interface has been computed for one pair of materials and is wanted for another. Plane elasticity of two isotropic solids contains four constants. Multiplying both shear moduli by one factor leaves the stress under given tractions unchanged, so three ratios remain. Without a further reduction, results must be tabulated over three dimensions, and two pairs can be compared only after solving both problems.

One more constant can be removed, but on a condition. If it is removed when a hole carries a net force, the transferred stress is in general wrong. In a plate treated below, two pairs with equal Dundurs parameters then differ in stress by as much as 0.37 of the hole traction at the points compared.

## The statement and its conventions

Solids 1 and 2 are homogeneous, isotropic, linearly elastic and perfectly bonded. There is no body force, and tractions are prescribed on every boundary, including holes and open cracks. The fields have finite elastic energy. For solid $j$, $\mu_j$ is the shear modulus, $\nu_j$ is Poisson's ratio, and

$$\kappa=3-4\nu\ \text{(plane strain)},\qquad \kappa=\frac{3-\nu}{1+\nu}\ \text{(plane stress)}.$$

We require $\mu_j>0$ and $\kappa_j>1$. The Dundurs parameters are

$$\alpha=\frac{\mu_1(\kappa_2+1)-\mu_2(\kappa_1+1)}{\mu_1(\kappa_2+1)+\mu_2(\kappa_1+1)},\qquad
\beta=\frac{\mu_1(\kappa_2-1)-\mu_2(\kappa_1-1)}{\mu_1(\kappa_2+1)+\mu_2(\kappa_1+1)}.$$

**Theorem.** If the resultant force on each hole vanishes, the in-plane stress depends on the four constants through $\alpha$ and $\beta$ alone.

A hole may carry a moment. If the interface cuts a hole, the total force on it must vanish, not the force on each part. The theorem does not cover displacements, nor $\sigma_{zz}=\nu_j(\sigma_{xx}+\sigma_{yy})$ in plane strain.

It helps to define $c_j=(\kappa_j+1)/\mu_j$ and $\Sigma=c_1+c_2$. Dividing numerators and denominators by $\mu_1\mu_2$, and using $(\kappa_j-1)/\mu_j=c_j-2/\mu_j$, gives

$$\alpha=\frac{c_2-c_1}{\Sigma},\qquad
\beta=\alpha+\frac{2}{\Sigma}\left(\frac1{\mu_1}-\frac1{\mu_2}\right).$$

Therefore

$$\frac{2c_1}{\Sigma}=1-\alpha,\qquad \frac{2c_2}{\Sigma}=1+\alpha,\qquad
\frac{2}{\Sigma}\left(\frac1{\mu_1}-\frac1{\mu_2}\right)=\beta-\alpha. \tag{1}$$

## Ingredients shared by both proofs

**Hooke's law.** In three dimensions $2\mu\varepsilon_{ab}=\sigma_{ab}-\frac{\nu}{1+\nu}\sigma_{kk}\delta_{ab}$. Let $S=\sigma_{xx}+\sigma_{yy}$. In plane strain $\sigma_{kk}=(1+\nu)S$, so the factor of $S\delta_{ab}$ is $\nu=(3-\kappa)/4$. In plane stress $\sigma_{kk}=S$, and the factor is $\nu/(1+\nu)$, again $(3-\kappa)/4$. Both cases read

$$2\mu\,\varepsilon_{ab}=\sigma_{ab}-\frac{3-\kappa}{4}S\,\delta_{ab}. \tag{2}$$

**Force function.** Travel along a curve with the normal on the right, $n=(dy/ds,-dx/ds)$, and define $dF=i(t_x+it_y)\,ds$, where $t$ is the traction. Since $t_x\,ds=\sigma_{xx}dy-\sigma_{xy}dx$ and $t_y\,ds=\sigma_{xy}dy-\sigma_{yy}dx$,

$$F_x=\sigma_{yy}-i\sigma_{xy},\qquad F_y=-\sigma_{xy}+i\sigma_{xx}. \tag{3}$$

The condition $\partial_yF_x=\partial_xF_y$ is the pair of equilibrium equations, so $F$ is locally path independent. Continuity of traction extends this across the interface. Around a hole, $F$ changes by $i$ times the resultant force transmitted across the loop. Hence $F$ is single-valued throughout the body precisely when each hole has zero resultant.

Moments do not enter this condition. Write $F=U_x+iU_y$, with $U$ the Airy function. If $F$ is single-valued, integration by parts around a loop gives

$$\oint dU=\oint(U_xdx+U_ydy)=-\oint(x\,dU_x+y\,dU_y)=\oint(xt_y-yt_x)\,ds.$$

A moment makes $U$ multivalued, but not its gradient $F$.

**Uniqueness.** Subtract two solutions with the same tractions. The work identity for finite-energy fields gives $\int\sigma_{ab}\varepsilon_{ab}\,dA=0$ for the difference, because the boundary work vanishes and the two interface contributions cancel. With $s_{ab}=\sigma_{ab}-\tfrac12S\delta_{ab}$, (2) gives

$$\sigma_{ab}\varepsilon_{ab}=\frac1{2\mu}\left[s_{ab}s_{ab}+\frac{\kappa-1}{4}S^2\right].$$

This is positive unless the stress vanishes. Any single-valued, continuous displacement whose Hooke stress satisfies equilibrium and the traction conditions therefore gives the stress.

## First proof: an analytic function

Let $z=x+iy$ and $w=u+iv$, with $\partial_z=\frac12(\partial_x-i\partial_y)$ and $\partial_{\bar z}=\frac12(\partial_x+i\partial_y)$. From (3),

$$\partial_zF=\tfrac12S,\qquad
\partial_{\bar z}F=\tfrac12(\sigma_{yy}-\sigma_{xx})-i\sigma_{xy}. \tag{4}$$

For the displacement,

$$2\mu\,\partial_{\bar z}w=\mu[(\varepsilon_{xx}-\varepsilon_{yy})+2i\varepsilon_{xy}]
=\tfrac12(\sigma_{xx}-\sigma_{yy})+i\sigma_{xy}=-\partial_{\bar z}F.$$

The term in $S$ has dropped out of the strain difference. Thus $2\mu w+F$ has no $\bar z$ derivative, and

$$\phi_j=\frac{2\mu_jw+F}{\kappa_j+1} \tag{5}$$

is analytic in solid $j$. The trace of (2) gives $2\mu\,\mathrm{Re}\,\partial_zw=\mu(\varepsilon_{xx}+\varepsilon_{yy})=(\kappa-1)S/4$. Consequently

$$\mathrm{Re}\,\phi_j'=\frac{(\kappa_j-1)S/4+S/2}{\kappa_j+1}=\frac S4. \tag{6}$$

Equations (4) and (6) contain no elastic constant when written for $F$ and $\phi_j$. The constants enter through bonding. Solving (5) for the displacement gives $w_j=\frac12(c_j\phi_j-F/\mu_j)$, so by (1)

$$w_1-w_2=\frac{\Sigma}{4}\left[(1-\alpha)\phi_1-(1+\alpha)\phi_2-(\beta-\alpha)F\right]. \tag{7}$$

Continuity of displacement is the vanishing of the bracket:

$$(1-\alpha)\phi_1-(1+\alpha)\phi_2=(\beta-\alpha)F\quad\text{on the interface}. \tag{8}$$

Now take a second pair, marked by primes, with the same $\alpha$ and $\beta$. Keep $F$ and $\phi_j$ from the first pair and define

$$w_j'=\frac{(\kappa_j'+1)\phi_j-F}{2\mu_j'}.$$

It is single-valued because $F$ and $w$, and therefore $\phi_j$, are. It is continuous at the interface by (7) and (8), with $\Sigma'$ in place of $\Sigma$. It obeys the new Hooke law, since

$$2\mu_j'\partial_{\bar z}w_j'=-\partial_{\bar z}F,\qquad
2\mu_j'\mathrm{Re}\,\partial_zw_j'=\frac{(\kappa_j'+1)S}{4}-\frac S2=\frac{(\kappa_j'-1)S}{4}.$$

These relations fix all three strains. The stress, still encoded in $F$, carries the original tractions. By uniqueness it is the stress of the second pair, which proves the theorem.

Two limits show what the parameters do. For identical solids $\alpha=\beta=0$, and (8) becomes $\phi_1=\phi_2$: no material constant remains. For equal shear moduli $\alpha=\beta$, and $F$ disappears from (8), although the two functions $\phi_j$ still have different weights unless $\kappa_1=\kappa_2$.

## Second proof: a shift of compliance

This proof uses real strains and no analytic function. Because $(3-\kappa)/(8\mu)=1/(2\mu)-c/8$, (2) can be rearranged as

$$\varepsilon_{ab}=\frac c8S\,\delta_{ab}-\frac1{2\mu}\left(S\,\delta_{ab}-\sigma_{ab}\right). \tag{9}$$

By (3), the last bracket is $\partial_a\partial_bU$: its $xx$, $yy$ and $xy$ components are $\sigma_{yy}$, $\sigma_{xx}$ and $-\sigma_{xy}$.

Hold the stress and both $c_j$ fixed, and change $1/\mu_j$ to $1/\mu_j+\delta$ with the same $\delta$ in both solids. The strain changes by

$$\Delta\varepsilon_{ab}=-\frac\delta2\,\partial_a\partial_bU.$$

This is the strain of the displacement $-\frac\delta2\nabla U$, or in complex form

$$w'=w-\frac\delta2F. \tag{10}$$

With zero resultants $F$ is single-valued, and it is continuous across the interface. So $w'$ is an admissible displacement for the shifted pair, and by uniqueness the stress is unchanged.

It remains to show that all pairs with equal $\alpha,\beta$ are connected in this way. Let the second pair have the sum $\Sigma'$ and put $q=\Sigma'/\Sigma$. From (1),

$$c_j'=qc_j,\qquad
\frac1{\mu_1'}-\frac1{\mu_2'}=q\left(\frac1{\mu_1}-\frac1{\mu_2}\right).$$

The second equation can be rearranged to

$$\frac1{\mu_1'}-\frac q{\mu_1}=\frac1{\mu_2'}-\frac q{\mu_2}\equiv\delta.$$

First divide both shear moduli by $q$ at fixed $\kappa_j$. Displacements are multiplied by $q$ and the stress stays the same. Then apply the common shift $\delta$. The result is the second pair, which completes the proof.

**Why the force condition is needed.** Suppose that a hole has a nonzero resultant, and that two pairs differ by a shift $\delta\ne0$ after scaling. If their stresses were equal, (9) would force their displacements to be related by (10), apart from a rigid motion. Around the hole $w'$ would then jump by $-\delta[F]/2\ne0$, where $[F]$ is the change of $F$. A bonded body without a dislocation cannot have such a jump. The stresses must therefore differ: the added term has the displacement jump of a dislocation, which the real body has to remove by additional stress.

The first proof locates the same failure elsewhere. For a loop inside solid $j$, single-valued displacement in (5) requires $[\phi_j]=[F]/(\kappa_j+1)$, and $\alpha,\beta$ do not fix $\kappa_j$.

## What each proof assumes

Both proofs use linear elasticity, prescribed tractions, perfect bonding, zero hole resultants and uniqueness. If crack faces touch, the contact region is unknown and contact tractions are not prescribed, so the theorem does not apply as stated. Prescribed boundary displacements, even zero ones, also break the argument, because (10) changes them.

The first proof needs a constant $\mu_j$ in each solid; otherwise $2\mu_jw+F$ is not analytic in general. In return it produces the reduced problem (8), which can be solved. It also handles misfit. If $w_1-w_2=g$ is prescribed on the interface, (7) becomes

$$(1-\alpha)\phi_1-(1+\alpha)\phi_2-(\beta-\alpha)F=\frac{4g}{\Sigma}. \tag{11}$$

For a given $g$, the stress caused by misfit involves one modulus, $8/\Sigma$, besides $\alpha$ and $\beta$.

The shift in the second proof acts point by point in (9). It remains valid for any number of bonded solids, or for $c$ and $\mu$ that vary in space, provided that $\delta$ is uniform and the shifted constants remain admissible. Two solids are needed only for the count of two parameters. This proof also shows why a force spoils the result, but it does not by itself provide a stress field.

## Numerical cases with and without a net force

Pair A has $(\mu_1,\kappa_1,\mu_2,\kappa_2)=(1,2.6,0.25,2)$ in a common unit of modulus. Adding $\delta=0.6$ to both inverse shear moduli gives pair B, $(0.6250,1.2500,0.2174,1.6087)$. Both have $\alpha=0.5385$ and $\beta=0.1538$. Control pair C differs from A by $\mu_2=1$ and has $\alpha=\beta=-0.0909$.

The first body has solid 2 at $1<r<2$ and solid 1 at $2<r<4$. The inner edge carries $\sigma_{rr}=\cos\theta$ and $\sigma_{r\theta}=\sin\theta$, whose resultant is zero; the outer edge is free. The displacement equations, solved separately for each pair, give a largest A–B stress difference of $2.4\times10^{-12}$, against 0.14 between A and C. With $\sigma_{rr}=\cos\theta$ alone, balanced at the outer edge, the hole carries a force and the A–B difference is 0.098.

In the second body, $1<r<3$, the interface $y=0$ cuts the hole. Stresses are compared at angles at least 0.8 rad from the interface, in units of the hole traction.

| Load on the hole | A–B | A–C |
|---|---:|---:|
| Pressure | $3.2\times10^{-5}$ | 0.45 |
| Torque | $1.0\times10^{-5}$ | 0.18 |
| Net force | 0.37 | 1.01 |

On a coarser mesh the first two A–B differences are $2.0\times10^{-3}$ and $4.9\times10^{-4}$. They shrink on refinement, as discretization error should, while the net-force difference stays at 0.37. The torque row illustrates that a moment is allowed.

## A copper via in silicon

Let a circular copper via of radius $R$ (solid 2) lie in a large silicon body (solid 1) under remote tension $T$ along $x$. Plane strain represents the middle of a long via whose axial length is held fixed. If the silicon is instead free to contract along the via, the peel stress found below falls by about 1.5 MPa. Integrating $\partial_zF=\phi'+\overline{\phi'}$ gives $F=\phi+z\overline{\phi'}+$ a function of $\bar z$. Try

$$\phi_2=Bz,\qquad F_2=2Bz+D\bar z,\qquad \phi_1=\frac{Tz}{4}+\frac Az,$$

$$F_1=\frac{Tz}{2}+\frac Az-\frac{Az}{\bar z^2}-\frac{T\bar z}{2}+\frac C{\bar z}+\frac E{\bar z^3},$$

with real coefficients. On the circle $\bar z=R^2/z$. The $z^3$ terms of $F_1$ cancel if $E=AR^2$. Matching $F_1=F_2$ in the powers $z$ and $1/z$ gives

$$2B=\frac T2+\frac C{R^2},\qquad DR^2=A-\frac{TR^2}{2}.$$

The same powers in (8) give

$$(1-\alpha)\frac T4-(1+\alpha)B=2(\beta-\alpha)B,\qquad (1-\alpha)A=(\beta-\alpha)DR^2.$$

The first yields $B=T(1-\alpha)/[4(1-\alpha+2\beta)]$. Eliminating $A$ from the others gives $D(1-\beta)/(1-\alpha)=-T/2$. By (4) and (6), $S=4B$ and $\sigma_{xx}-\sigma_{yy}=-2D$ in the via, so its stress is uniform:

$$\sigma_{xx}+\sigma_{yy}=\frac{T(1-\alpha)}{1-\alpha+2\beta},\qquad
\sigma_{xx}-\sigma_{yy}=\frac{T(1-\alpha)}{1-\beta}. \tag{12}$$

Uniqueness extends to the infinite plane: the difference of two such solutions has stress of order $r^{-2}$ and displacement of order $r^{-1}$, so its work on a large circle tends to zero.

In silicon at the top of the via, $z=iR$, the hoop stress is $S-\sigma_{yy}$ with $S=T+4A/R^2$, or

$$\sigma_{\theta\theta}=T+\frac{2T(\alpha-\beta)}{1-\beta}-\sigma_{yy}^{\rm via}. \tag{13}$$

Let the via become infinitely soft, $\mu_2\to0$ at fixed $\kappa_2>1$. Then $\alpha\to1$ and $\beta\to(\kappa_2-1)/(\kappa_2+1)>0$, so both stresses in (12) vanish and (13) tends to $3T$, the value at an empty circular hole.

As model inputs, not measured data, take the isotropic constants $E=165$ GPa, $\nu=0.22$ for silicon and $E=120$ GPa, $\nu=0.34$ for copper. They give $\mu_1=67.62$ GPa, $\kappa_1=2.12$, $\mu_2=44.78$ GPa and $\kappa_2=1.64$, hence $\alpha=0.1220$ and $\beta=-0.0216$. For $T=100$ MPa,

$$\sigma_{xx}+\sigma_{yy}=100\,\frac{0.8780}{0.8348}=105.2\ \text{MPa},\qquad
\sigma_{xx}-\sigma_{yy}=100\,\frac{0.8780}{1.0216}=85.9\ \text{MPa}.$$

The peel stress at $\theta=0$ is therefore 95.6 MPa, the radial stress at $90^\circ$ is 9.6 MPa, and the interface shear amplitude is half the difference, 43.0 MPa. Equation (13) gives $100+28.1-9.6=118.5$ MPa.

A fictitious twin pair with $\delta=0.004\ \text{GPa}^{-1}$ has the same in-plane stresses but not the same displacement. At the top of the via $F=i(2B-D)R=i\sigma_{xx}R$. For $R=2500$ nm, (10) predicts a change of radial displacement

$$-\tfrac12(0.004)(0.0956)(2500)\ \text{nm}=-0.478\ \text{nm}.$$

The separately solved displacements are $-0.730$ nm for silicon–copper and $-1.208$ nm for the twin, in agreement.

## How far a real via departs from the model

The largest of the omissions estimated here is thermal misfit. Take a rough cooling of 200 K from a stress-free state and a rough expansion difference of 14 ppm/K. Copper then has a free strain of $-0.0028$ relative to silicon. Axial constraint multiplies its in-plane effect by $1+\nu_2$, giving $e=-0.00375$. With $g=ez$, $\phi_1=0$, $\phi_2=Bz$ and $F=2Bz$ on the circle, (11) yields

$$\sigma_{rr}=2B=-\frac{8}{\Sigma}\frac{e}{1-\alpha+2\beta}
=\frac{(76.1\ \text{GPa})(0.00375)}{0.8348}=0.342\ \text{GPa}.$$

This elastic tension of 342 MPa exceeds the 95.6 MPa peel stress from the load. With the axial length held fixed under the load, the von Mises stress in copper is 76 MPa from the load, 227 MPa from misfit and 223 MPa from both. If the silicon is free to contract along the via, the first and last values become 81 and 208 MPa. A rough yield stress for copper is 200 MPa, so plastic flow may limit these values, and the sum of the elastic stresses is not a prediction for a device.

Crystal anisotropy matters too. Varying Young's modulus in the isotropic formula, over a range chosen to imitate its dependence on crystal direction and with Poisson's ratios fixed, gives a peel stress of 104 to 91 MPa for silicon at 130 to 188 GPa, and 74 to 111 MPa for copper at 67 to 191 GPa. These are sensitivities, not bounds for anisotropic crystals. A 200 nm oxide liner inside the fixed outer radius ($E=70$ GPa, $\nu=0.17$) changes the peel stress on copper to 93.8 MPa. Plane-stress constants give 90.3 MPa, but near the wafer faces the stress is three-dimensional and neither plane model applies; for a via 50 µm deep, the zones within one diameter of the two faces make up 20% of its length. The numerical output lists the elastic and thermal inputs used here.

## Computed values

```
pair A mu1=1.0000, kappa1=2.6000, mu2=0.2500, kappa2=2.0000 alpha=0.5385 beta=0.1538
pair B (twin of A) mu1=0.6250, kappa1=1.2500, mu2=0.2174, kappa2=1.6087 alpha=0.5385 beta=0.1538
pair C (control) mu1=1.0000, kappa1=2.6000, mu2=1.0000, kappa2=2.0000 alpha=-0.0909 beta=-0.0909
Largest stress changes, in units of the unit traction on the hole:
rings, no net force: B-A 2.4e-12, C-A 0.1407
rings, net force: B-A 0.0982
cut hole, pressure: B-A 3.2e-05 (coarse mesh 2.0e-03), C-A 0.4537
cut hole, torque: B-A 1.0e-05 (coarse mesh 4.9e-04), C-A 0.1799
cut hole, net force: B-A 3.7e-01 (coarse mesh 3.7e-01), C-A 1.0074
cut-hole solver error, homogeneous plate: pressure 5.7e-06, torque 1.2e-06
Si: E=165 GPa nu=0.22; Cu: E=120 GPa nu=0.34 (rough)
remote tension 100 MPa, via radius 2500 nm, depth 50000 nm
Si/Cu: mu1=67.62 GPa kappa1=2.1200 mu2=44.78 GPa kappa2=1.6400
twin: mu1=53.23 GPa kappa1=1.4557 mu2=37.97 GPa kappa2=1.2390
alpha=0.1220, beta=-0.0216, twin shift delta=0.004 1/GPa
peel stress at 0 deg = via s_xx: formula 95.56, solver 95.56, twin solver 95.56 MPa
radial stress at 90 deg = via s_yy: formula 9.61, solver 9.61, twin solver 9.61 MPa
interface shear amplitude (45 deg): formula 42.97, solver 42.97, twin solver 42.97 MPa
silicon hoop stress at 90 deg: formula 118.50, solver 118.50, twin solver 118.50 MPa
radial displacement at 90 deg: Si/Cu -0.730 nm, twin -1.208 nm
predicted displacement difference -delta*s_xx*R/2: -0.478 nm
Neglected effects:
cooling 200 K, expansion difference 14 ppm/K (rough)
modulus 8/(c1+c2)=76.12 GPa, in-plane misfit -3.752e-03
misfit radial stress: formula 342.1, solver 342.1 MPa
Mises stress in Cu: load 76.3, misfit 226.5, both 222.5 MPa
peel stress, Si E=130 / 188 GPa: 103.62 / 90.92 MPa
peel stress, Cu E=67 / 191 GPa: 74.14 / 110.67 MPa
peel stress on Cu with 200 nm oxide liner (E=70 GPa, nu=0.17): 93.76 MPa
peel stress with plane-stress constants: 90.27 MPa
depth share within one diameter of a wafer face: 0.20
```
